\section*{Transport and Quantum Lifetimes in a Two-Dimensional Electron Gas}

\textsc{Q.} Suppose a two-dimensional electron gas in GaAs has a mobility $\mu=2.93\times10^6\ \mathrm{cm^2/(V\,s)}$. With band mass $m=0.067\,m_e$, I get a scattering time $m\mu/e=112$ ps. At $B=0.5$ T the cyclotron frequency $\omega_c=eB/m$ is $1.31\ \mathrm{ps^{-1}}$, so $\omega_c\tau=147$. Disorder damps the resistance oscillations by $\exp(-\pi/\omega_c\tau)$, which is then 0.98. An electron has one time between collisions, so surely this is the time to use?

\textsc{A.} The arithmetic is right, but the two formulas need different times. Mobility asks how fast momentum is lost. The oscillations ask how fast phase is spoiled. To compare them, we start from the rate of scattering through each angle.

\section*{One scattering law, two averages}

\textsc{Q.} Which rate, and under what assumptions?

\textsc{A.} Take a degenerate gas in one isotropic subband, with weak, static disorder from $n_i$ randomly placed impurities per unit area. Let $V(q)$ be the Fourier transform of one impurity's screened potential. In an area $A$ the positions are independent, so cross terms average out for $q\neq0$, and the mean squared matrix element is $n_i|V(q)|^2/A$. The golden rule sums over final states with density $A\,k'dk'd\theta/(2\pi)^2$, and $k'dk'=m\,dE'/\hbar^2$. The rate per unit angle is therefore
\begin{equation}
W(\theta)=\frac{2\pi}{\hbar}\,n_i|V(q)|^2\,\frac{m}{4\pi^2\hbar^2}
=\frac{n_i m}{2\pi\hbar^3}|V(q)|^2,\qquad q=2k_F\sin\frac{|\theta|}{2}.
\end{equation}
Here $k_F$ is the Fermi wavenumber and $-\pi<\theta<\pi$. The total rate defines the quantum lifetime:
\begin{equation}
\frac1{\tau_q}=\int_{-\pi}^{\pi}W(\theta)\,d\theta .
\end{equation}

\textsc{Q.} And why is that not the time in the mobility?

\textsc{A.} A current is a slight shift of the Fermi circle, so the occupation changes by an amount proportional to $\cos\phi$, where $\phi$ is the direction of motion. For elastic scattering the exclusion factors cancel, since $f(1-f')-f'(1-f)=f-f'$. Collisions change the shift at the rate
\begin{align}
\int W(\theta)\,[\cos(\phi+\theta)-\cos\phi]\,d\theta
&=\int W(\theta)\,[\cos\phi\cos\theta-\sin\phi\sin\theta-\cos\phi]\,d\theta\nonumber\\
&=-\cos\phi\int W(\theta)(1-\cos\theta)\,d\theta .
\end{align}
The sine term vanishes because $W$ is even. The shift thus decays at the transport rate
\begin{equation}
\frac1{\tau_t}=\int_{-\pi}^{\pi}W(\theta)(1-\cos\theta)\,d\theta .
\end{equation}
A weak electric field drives this first harmonic, and a magnetic field merely rotates it. The steady drift velocity $\mathbf u$ obeys $0=-e(\mathbf E+\mathbf u\times\mathbf B)-m\mathbf u/\tau_t$. With electron density $n$ and $\mathbf j=-ne\mathbf u$,
\begin{equation}
\mathbf E=\frac{m}{ne^2\tau_t}\,\mathbf j+\frac1{ne}\,\mathbf j\times\mathbf B .
\end{equation}
So $\rho_{xx}=m/(ne^2\tau_t)$ and $\mu=e\tau_t/m$, while the Hall resistance contains neither lifetime. Dividing the two rates gives
\begin{equation}
\frac{\tau_t}{\tau_q}=\frac1{\langle1-\cos\theta\rangle}\simeq\frac2{\langle\theta^2\rangle}
\quad\text{for small angles,}
\end{equation}
where the average is weighted by $W$ and $1-\cos\theta\simeq\theta^2/2$.

\textsc{Q.} So the transport time is the longer one.

\textsc{A.} For forward scattering, yes. If $W$ is independent of angle, $\langle\cos\theta\rangle=0$ and the times agree; your belief is correct for such short-range scatterers. If every collision reversed the motion, $1-\cos\theta$ would be 2 and $\tau_t$ would be half of $\tau_q$.

\section*{Why the oscillations notice small deflections}

\textsc{Q.} An electron turned by a few degrees still goes round its orbit. Why should that damp an oscillation?

\textsc{A.} Because the potential that turned it also changed its phase. Consider an orbit of period $T_c=2\pi/\omega_c$. To first order in the disorder potential $U$, its Landau levels shift by the orbit average $\epsilon=T_c^{-1}\oint U\,dt$. Far above the band bottom, Poisson summation turns the ladder of levels into harmonics:
\begin{equation}
\sum_N\delta\!\left[E-\epsilon-\hbar\omega_c\left(N+\tfrac12\right)\right]
=\frac1{\hbar\omega_c}\sum_{s=-\infty}^{\infty}(-1)^s e^{2\pi i s(E-\epsilon)/\hbar\omega_c}.
\end{equation}
Many weak impurities contribute to $\epsilon$, so take it as Gaussian with variance $\sigma^2$, its mean absorbed in the energy zero. Averaging the terms $s=\pm1$ multiplies them by $\exp[-2\pi^2\sigma^2/(\hbar\omega_c)^2]$.

\textsc{Q.} Then everything hangs on $\sigma^2$.

\textsc{A.} The potential correlation is $C(\mathbf r)=n_i\int|V(q)|^2e^{i\mathbf q\cdot\mathbf r}d^2q/(2\pi)^2$. If the orbit is much longer than the correlation length, the path is nearly straight wherever $C$ matters. With Fermi speed $v=\hbar k_F/m$,
\begin{align}
\sigma^2&=\frac1{T_c^2}\oint\!\!\oint C\,dt\,dt'
\simeq\frac1{T_c}\int_{-\infty}^{\infty}C(vt)\,dt\nonumber\\
&=\frac{n_i}{2\pi vT_c}\int|V(q_y)|^2\,dq_y .
\end{align}
The time integral gave $2\pi\delta(q_x)/v$, leaving wavevectors across the path. For small angles $q_y=k_F\theta$, and $k_F/v=m/\hbar$, so
\begin{equation}
\sigma^2=\frac{n_i m}{2\pi\hbar T_c}\int|V|^2d\theta
=\frac{\hbar^2}{T_c}\int W\,d\theta
=\frac{\hbar^2\omega_c}{2\pi\tau_q}.
\end{equation}
No factor $1-\cos\theta$ has appeared. The damping factor is
\begin{equation}
D=\exp\left(-\frac{2\pi^2}{\hbar^2\omega_c^2}\,\frac{\hbar^2\omega_c}{2\pi\tau_q}\right)
=e^{-\pi/\omega_c\tau_q}.
\end{equation}

\textsc{Q.} I have seen this factor derived from Lorentzian levels, not Gaussian ones.

\textsc{A.} A Lorentzian of half-width $\hbar/2\tau_q$ multiplies harmonic $s$ by $e^{-\pi s/\omega_c\tau_q}$; the Gaussian gives $e^{-\pi s^2/\omega_c\tau_q}$. They agree at $s=1$ and differ above it, so the first harmonic does not reveal the level shape.

\textsc{Q.} How does $D$ get into the resistance?

\textsc{A.} Let $g$ be the density of states and $g_0$ its zero-field value. The first harmonic gives $g/g_0=1-2D\cos(2\pi E/\hbar\omega_c)$. For $\omega_c\tau_t\gg1$, and provided successive turns of the orbit meet independent impurities, the diffusion constant is $v^2/(2\omega_c^2\tau_t)$, and $\sigma_{xx}$ is proportional to $g$ times it. Assume that the scattering rate follows the number of final states, $1/\tau_t\propto g$. Then $\sigma_{xx}\propto g^2\simeq g_0^2[1-4D\cos(2\pi E/\hbar\omega_c)]$, and $\rho_{xx}\simeq\sigma_{xx}/\sigma_{xy}^2$ oscillates by the same fraction.

Temperature $T$ averages the cosine over $-\partial f/\partial E$. With $y=(E-E_F)/k_BT$ and $a=2\pi k_BT/\hbar\omega_c$, we need $I=\int e^{iay}\,dy/[4\cosh^2(y/2)]$. Raising the contour by $2\pi i$ multiplies the integral by $e^{-2\pi a}$ and encloses a double pole at $i\pi$ with residue $-iae^{-\pi a}$. Hence $I(1-e^{-2\pi a})=2\pi ae^{-\pi a}$, or $I=X/\sinh X$ with $X=\pi a$. The relative amplitude is
\begin{equation}
\frac{\Delta\rho_{xx}}{\rho_{xx}}=4\,\frac{X}{\sinh X}\,e^{-\pi/\omega_c\tau_q},
\qquad X=\frac{2\pi^2k_BT}{\hbar\omega_c}.
\end{equation}
After division by the thermal factor, the logarithm of the amplitude plotted against $1/B$ has slope $-\pi m/(e\tau_q)$. The prefactor 4 rests on the assumption about $1/\tau_t$, but a different field-independent prefactor would leave the slope unchanged.

\section*{Remote donors}

\textsc{Q.} How far apart can the two times be in a real type of structure?

\textsc{A.} Put the impurities in a donor layer at distance $d$ from the gas. A bare donor potential has magnitude $e^2e^{-qd}/(2\varepsilon q)$, where $\varepsilon$ is the permittivity. In linear Thomas--Fermi screening the gas responds with density $-g_0U$, where $g_0=m/\pi\hbar^2$ includes spin. Thus $U=U_{\rm bare}-(e^2/2\varepsilon q)g_0U$, which divides the bare potential by $1+q_{TF}/q$, with $q_{TF}=e^2m/(2\pi\varepsilon\hbar^2)$. Therefore
\begin{equation}
|V(q)|=\frac{e^2e^{-qd}}{2\varepsilon(q+q_{TF})}
=\frac{\pi\hbar^2}{m}\,\frac{e^{-qd}}{1+q/q_{TF}} .
\end{equation}
Distance suppresses large $q$, hence large angles. Let $\alpha=2k_Fd\gg1$ and $q_{TF}d\gg1$. Then $q\simeq k_F\theta$, the denominator is near 1, and the upper limit may go to infinity:
\begin{align}
\frac1{\tau_q}&\simeq\frac{n_i m}{\pi\hbar^3}\left(\frac{\pi\hbar^2}{m}\right)^2
\int_0^\infty e^{-\alpha\theta}d\theta=\frac{\pi\hbar n_i}{m}\,\frac1\alpha,\\
\frac1{\tau_t}&\simeq\frac{\pi\hbar n_i}{m}\int_0^\infty\frac{\theta^2}{2}e^{-\alpha\theta}d\theta
=\frac{\pi\hbar n_i}{m}\,\frac1{\alpha^3}.
\end{align}
The ratio is $\alpha^2=(2k_Fd)^2$. For the first screening correction, use $(1+k_F\theta/q_{TF})^{-2}\simeq1-2k_F\theta/q_{TF}$ and set $\eta=1/(q_{TF}d)$. The two integrals become $(1-\eta)/\alpha$ and $(1-3\eta)/\alpha^3$, so
\begin{equation}
\frac{\tau_t}{\tau_q}\simeq(2k_Fd)^2\,\frac{1-\eta}{1-3\eta}
\simeq(2k_Fd)^2\left(1+\frac{2}{q_{TF}d}\right).
\end{equation}

\textsc{Q.} Can I see this without Fourier transforms?

\textsc{A.} In the strong-screening limit one donor's potential in the plane is $(\pi\hbar^2/m)\,d/[2\pi(r^2+d^2)^{3/2}]$. An electron passing at sideways distance $b$ gains a phase of magnitude
\begin{equation}
\varphi(b)=\frac1{\hbar v}\int_{-\infty}^{\infty}V\,dx=\frac{d}{k_F(b^2+d^2)} .
\end{equation}
Its sideways momentum changes by $\hbar|\varphi'|$, so it turns by $|\varphi'|/k_F$. It passes $n_iv\,db$ donors per unit time, and
\begin{align}
n_iv\int\varphi^2\,db&=\frac{n_iv\,d^2}{k_F^2}\,\frac{\pi}{2d^3}
=\frac{\pi\hbar n_i}{2mk_Fd}=\frac1{\tau_q},\\
\frac{n_iv}{2}\int\frac{\varphi'^2}{k_F^2}\,db&=\frac{2n_iv\,d^2}{k_F^4}\,\frac{\pi}{16d^5}
=\frac{\pi\hbar n_i}{8m(k_Fd)^3}=\frac1{\tau_t}.
\end{align}
One lifetime adds squared phases, the other squared deflections. The picture needs $\varphi\ll1$, that is $k_Fd\gg1$.

\section*{The numbers for a quantum well}

\textsc{Q.} Does this account for my 112 ps?

\textsc{A.} Take $n=n_i=3\times10^{11}\ \mathrm{cm^{-2}}$, $d=40$ nm and relative permittivity 12.9. Then $k_F=\sqrt{2\pi n}=0.1373\ \mathrm{nm^{-1}}$, $\alpha=10.98$ and $q_{TF}d=7.85$. With $\hbar/m=1728\ \mathrm{nm^2/ps}$, the common prefactor $\pi\hbar n_i/m$ is $16.3\ \mathrm{ps^{-1}}$. The limiting formulas give
\[
\tau_q\simeq\frac{10.98}{16.3}=0.67\ \mathrm{ps},\qquad
\tau_t\simeq\frac{10.98^3}{16.3}=81\ \mathrm{ps}.
\]
Their ratio is 121, or 151 with the factor $1+2\eta$. Here $\eta=0.127$, and the unexpanded quotient $(1-\eta)/(1-3\eta)$ would give 170; both forms are correct only to first order in $\eta$. Numerical quadrature of the full angular integrals gives $\tau_q=0.755$ ps, $\tau_t=112$ ps and a ratio of 148. The rms scattering angle is $6.7^\circ$, for which $2/\langle\theta^2\rangle=147$. Your time is $\tau_t$; reading $\tau_q$ as a mobility time would give $2.0\times10^4\ \mathrm{cm^2/(V\,s)}$ instead of $2.9\times10^6$.

\textsc{Q.} Both rates came from the golden rule. Do the two decays appear in the wave equation itself?

\textsc{A.} They do in a numerical solution. A plane wave at $k_F$ was propagated by the split-step Fourier method through 60 random donor layouts with the same screened potential, in a periodic square of side $1.28\ \mu$m with $128\times128$ points and steps of 0.05 ps. The averaged amplitude of the initial wave, which should fall as $e^{-t/2\tau_q}$ once $vt\gg2d$, gave $\tau_q=0.75$ ps between 0.8 and 2.0 ps, with 5\% sampling error. The mean direction cosine gave $\tau_t=115$ ps between 1.5 and 4.5 ps, with 2\% sampling error.

\textsc{Q.} What oscillation should I then expect at 0.5 T?

\textsc{A.} Now $\omega_c\tau_q=0.99$ and $D=e^{-3.17}=0.042$, not 0.98. At $T=0.3$ K the thermal factor is 0.944, so the relative amplitude is $4\times0.944\times0.042=0.16$. The condition $\omega_c\tau_t\gg1$ holds although $\omega_c\tau_q$ is near 1. The condition of independent turns does not: with diffusion constant $v^2/(2\omega_c^2\tau_t)$ the orbit centre moves an rms distance $v\sqrt{2T_c/\tau_t}/\omega_c\approx53$ nm per turn, only $1.3d$, so the electron meets the same donors again. At this field the Drude value of $\rho_{xx}$ and the prefactor 4 are therefore not reliable for purely remote-donor disorder, and 0.16 is only a rough figure; the factor $D$, which concerns a single turn, does not rest on this condition. The orbit length $2\pi v/\omega_c$ is about $1.1\ \mu$m, against a correlation length of about $2d=80$ nm. The straight-path step can be assessed near this field, at 0.496 T, where level $N=12$ lies at the Fermi energy. Weighting $n_i|V|^2$ with that level's Laguerre form factor and integrating numerically gives a variance 4\% above $\hbar^2\omega_c/2\pi\tau_q$. Because the variance sits in the exponent, this alone would lower $D$ by about 11\%. It is not the net correction: the rms potential, about 0.9 meV, is as large as $\hbar\omega_c=0.86$ meV, so terms beyond first order in $U$ can be of similar size, and $D$ is fixed here only to about that accuracy.

\textsc{Q.} Would a real wafer show these values?

\textsc{A.} The parameters are rough values for a modulation-doped GaAs well, and a mobility of order $10^6\ \mathrm{cm^2/(V\,s)}$ is in the range of good structures. One assumption that can move the result strongly is that donor charges are random. If there are surplus donors, charge can rearrange among them during cooling. For a large surplus, a linear estimate, rough because the repulsion between neighbouring charges is comparable with $k_BT_f$, multiplies $|V|^2$ by $[1+n_iu(q)/k_BT_f]^{-1}$, where $u=e^2(1-e^{-2qd})/(2\varepsilon q)$ is the donor repulsion with the gas treated as a metal plane. Freezing at $T_f=100$ K, a rough choice, lengthens $\tau_q$ 14-fold and $\tau_t$ 8-fold, and the ratio falls to 83. Three other corrections, each taken alone with the rest held fixed, are smaller:
\begin{itemize}
\item A 20 nm well with a cosine wavefunction, with $d$ measured to the well centre and the width included in both donor potential and screening, multiplies $\tau_q$ by 0.92 and $\tau_t$ by 0.78.
\item Background impurities at $10^{14}\ \mathrm{cm^{-3}}$ within 500 nm on either side add 1.5\% to $1/\tau_q$ but 22\% to $1/\tau_t$ in the golden rule, which is only rough for impurities inside or next to the gas, where a single impurity's phase is not small. The mobility drops to about $2.4\times10^6\ \mathrm{cm^2/(V\,s)}$ while the damping hardly changes.
\item A Gaussian density spread of 1\% rms across the sample blurs the phase $2\pi E_F/\hbar\omega_c$ by 0.78 rad at 0.5 T. This adds $0.78^2/2=0.30$ to the damping exponent of 3.17, so a fit that ignores it returns too short a $\tau_q$. The added term varies as $1/B^2$ and bends the logarithmic plot.
\end{itemize}

\textsc{Q.} So a low $\tau_q$ need not mean a poor mobility, and a better mobility need not mean sharper Landau levels.

\textsc{A.} Yes. Removing the background impurities in this example improves the mobility and leaves the levels almost as broad, as long as the donor charges are random. With the correlated donors above, the same background would add about 20\% to $1/\tau_q$ and would outweigh the donors in $1/\tau_t$. To predict one time from the other you need the angular distribution of the scattering, and a measured ratio gives one average of it, $\langle1-\cos\theta\rangle$.
